# Runaway of the parasitic bipolar in an nMOSFET

## The device and its conventions

**Lecturer:** We want the breakdown voltage of a silicon nMOSFET against gate voltage, for a channel length $L$ of 1 µm. The source, the p-type body and the drain form a lateral npn transistor: the source is the emitter, the body is the base and the drain is the collector. Which currents do you need?

**Student:** The channel current $I_{ch}$, and the bipolar electron current $I_C$. Both enter the high-field region at the drain. I count all currents as positive magnitudes and refer all voltages to the source.

**Lecturer:** Let $M$ be the electron current leaving that region divided by the electron current entering it. Then

$$I_D = M\,(I_{ch}+I_C).$$

Each extra electron is created together with a hole, and the holes go to the body. We leave out thermal leakage, so the hole current is $(M-1)(I_{ch}+I_C)$, which equals $(M-1)I_D/M$.

**Student:** And the gains?

**Lecturer:** Take $I_C$ before multiplication. With base current $I_B$ and emitter current $I_E=I_B+I_C$, define $\beta=I_C/I_B$ and $\alpha=I_C/I_E=\beta/(1+\beta)$. We hold both constant. For the multiplication we use Miller's form with the drain voltage $V$,

$$M=\frac{1}{1-(V/BV)^n},\qquad 0\le V<BV.$$

**Student:** I also need a body resistance and numbers.

**Lecturer:** The body is tied to the source through $R_{sub}$. The source junction takes no base current below a body voltage $V_{on}$, and it clamps the body at $V_{on}$ once it conducts. The channel is saturated, with

$$I_{ch}=\frac{k}{2}\,\frac{W}{L}\,(V_G-V_T)^2,$$

and $V_T$ does not change with the body voltage. All the following values are assumed parameters of a model device:

| Assumed parameter | Value |
|---|---|
| Width $W$ | 10 µm |
| Transconductance parameter $k$ | 0.08 mA/V² |
| Threshold voltage $V_T$ | 0.7 V |
| Turn-on voltage $V_{on}$ | 0.7 V |
| Body resistance $R_{sub}$ | 500 Ω |
| Current gain $\beta$ | 0.8 |
| Junction breakdown voltage $BV$ | 12 V |
| Miller exponent $n$ | 4 |

By breakdown voltage $V_{BD}$ we mean the upper limit of the drain voltage as the drain current is raised without bound.

## Wrong attempt: runaway at $\beta M=1$

**Lecturer:** Put your attempt on the board. We label it **wrong** from the start: its runaway condition is false, and so is the holding voltage that follows from it.

**Student:** Under protest. First, turn-on. Before the bipolar conducts, $I_C=0$, and the holes all flow through the resistor. They lift the body to $V_{on}$ when

$$(M-1)\,I_{ch}R_{sub}=V_{on}.$$

Miller's form gives $(V/BV)^n=(M-1)/M$, so the turn-on voltage is

$$V_{t1}=BV\left(\frac{V_{on}}{V_{on}+R_{sub}I_{ch}}\right)^{1/n}.$$

Next, runaway. One unit of base current brings $\beta$ units of electron current to the drain. The drain multiplies them by $M$. The loop gain is therefore $\beta M$, and the current runs away at

$$\beta M=1 \qquad\textbf{(wrong)}.$$

Setting $M=1/\beta$ in Miller's form gives

$$V_h=BV\,(1-\beta)^{1/n}\qquad\textbf{(wrong)},$$

which is 8.02 V. If turn-on lies above $V_h$, the voltage peaks at $V_{t1}$ and snaps back to $V_h$. If turn-on lies below $V_h$, the voltage keeps climbing towards $V_h$. The breakdown voltage is the larger of the two:

| $V_G$ (V) | $I_{ch}$ (mA) | $V_{t1}$ (V) | $V_{BD}$ (V), **wrong** |
|---|---|---|---|
| 1 | 0.0360 | 11.9 | 11.9 |
| 2 | 0.676 | 10.9 | 10.9 |
| 3 | 2.12 | 9.53 | 9.53 |
| 4 | 4.36 | 8.43 | 8.43 |
| 5 | 7.40 | 7.58 | 8.02 |

The curve falls with gate voltage and becomes flat above $V_G=$ 4.44 V. It looks perfectly reasonable to me.

## The symptom

**Lecturer:** Let us test the runaway. Set the drain voltage to your 8.02 V. What is $M$ there?

**Student:** By my condition $M=1/\beta$, which is 1.25.

**Lecturer:** Now open the body contact, so that no hole escapes through the resistor. Follow one unit of hole current into the base. How much hole current comes back?

**Student:** It brings $\beta$ units of electron current to the drain. Each unit of that makes $M-1$ units of hole current. So what comes back is

$$q=\beta(M-1)=\beta\left(\frac1\beta-1\right)=1-\beta,$$

which is 0.200. That is less than one.

**Lecturer:** Then add up the rounds.

**Student:** The channel current starts them with $(M-1)I_{ch}$, and each round is $q$ times the one before:

$$I_B=(M-1)I_{ch}\,(1+q+q^2+\dots)=\frac{(M-1)I_{ch}}{1-q}=\frac{1-\beta}{\beta^2}\,I_{ch}.$$

The drain current is

$$I_D=M(I_{ch}+\beta I_B)=\frac1\beta\left(1+\frac{1-\beta}{\beta}\right)I_{ch}=\frac{I_{ch}}{\beta^2}.$$

That is 1.56 times the channel current. It is finite.

**Lecturer:** That is the symptom. At the voltage where you announced runaway, the feedback dies out and the drain current settles at a finite value.

**Student:** One could say that my threshold is a little early, but that the form of the law is sound.

**Lecturer:** Then let $\beta$ rise towards 1 in your law.

**Student:** $V_h=BV(1-\beta)^{1/n}$ goes to zero. There $M=1$, so no holes are generated at all, and yet the current is supposed to run away on generated holes.

**Lecturer:** And for $\beta=3$?

**Student:** I would need $M=1/3$. Miller's $M$ is never below 1 in the stated voltage range, so there is no solution. But my device has a gain of 0.8. That case does not concern it.

**Lecturer:** The sum over rounds used your own gain and gave a finite current. The other two cases show the same fault in a form that needs no sum.

## The faulty line

**Student:** Then which line is at fault? The turn-on formula used $M-1$, and you have not objected to it.

**Lecturer:** The turn-on formula stands. The fault is the sentence "the loop gain is therefore $\beta M$". A loop gain compares a quantity with itself after one round. You started with base current, which is hole current. What did you have at the end?

**Student:** The electron current leaving through the drain.

**Lecturer:** Those electrons go out through the drain contact. What returns to the base is the hole current, and that is $M-1$ per unit of arriving electron current. The loop gain for base current is $\beta(M-1)$.

**Student:** But the condition $\alpha M=1$ has a full $M$ in it. If $M$ is allowed there, why is it forbidden next to $\beta$?

**Lecturer:** Because $\alpha$ refers to the emitter current. Leave out the channel current for a moment and keep the body open. Two terminals remain, so the drain current must equal the emitter current:

$$M\alpha I_E=I_E\quad\Rightarrow\quad \alpha M=1.$$

Now write the same balance in terms of base current.

**Student:** The drain current is $M\beta I_B$. The emitter current is $(1+\beta)I_B$. So

$$\beta M=1+\beta.$$

I had 1 on the right-hand side.

**Lecturer:** Your line demands that the drain current equal the base current, and no conservation law requires that. Subtract $\beta$ from both sides of the correct balance and you have $\beta(M-1)=1$. The two correct conditions are one condition, as this identity shows:

$$1-\alpha M=\frac{1-\beta(M-1)}{1+\beta}.$$

**Student:** So I took the gain from one count and the multiplication factor from the other.

**Lecturer:** Yes, and the required multiplication came out too small by exactly 1: you had $M=1/\beta$, where the balance asks for $M=1+1/\beta$.

## The mended derivation

**Student:** Let me redo it with the channel current present and the body open. The generated holes must supply the base current:

$$I_B=(M-1)(I_{ch}+\beta I_B)\quad\Rightarrow\quad I_B=\frac{(M-1)\,I_{ch}}{1-\beta(M-1)}.$$

It diverges as $\beta(M-1)$ rises to 1, which is $\alpha M=1$. Then Miller's form gives

$$1-\left(\frac{V_h}{BV}\right)^n=\frac1M=\alpha=\frac{\beta}{1+\beta},$$

$$\left(\frac{V_h}{BV}\right)^n=\frac{1}{1+\beta},\qquad V_h=BV\,(1+\beta)^{-1/n}.$$

For our device this is 10.4 V.

**Lecturer:** Check it against the case that had no solution.

**Student:** With $\beta=3$ and the same $BV$ and $n$ it gives 8.49 V. So that case now has an answer. But I have another objection. Our body is not open. It has a resistor of 500 Ω, and that resistor carries holes away. Why should an open-base result apply?

**Lecturer:** Put the resistor into the hole balance. Once the junction conducts, the body sits at $V_{on}$, so the resistor takes a fixed current $I_0=V_{on}/R_{sub}$, here 1.40 mA.

**Student:** Then

$$(M-1)(I_{ch}+\beta I_B)=I_B+I_0,$$

$$M-1=\frac{I_B+I_0}{I_{ch}+\beta I_B}.$$

At $I_B=0$ this is $I_0/I_{ch}$, which is the turn-on condition again. As $I_B$ grows without bound it tends to $1/\beta$. The resistor current has dropped out of the limit.

**Lecturer:** That answers the objection: with the clamp, the high-current limit is the open-base condition for any fixed positive $R_{sub}$. Now find out whether the voltage goes up or down on the way.

**Student:** I differentiate:

$$\frac{d(M-1)}{dI_B}=\frac{I_{ch}-\beta I_0}{(I_{ch}+\beta I_B)^2}.$$

The sign does not depend on $I_B$. And $M$ increases with $V$, so the drain voltage moves in the same direction as $M-1$.

**Lecturer:** Is that also its direction when the drain current is raised?

**Student:** Inserting the balance into $I_D=M(I_{ch}+\beta I_B)$ gives

$$I_D=I_{ch}+(1+\beta)I_B+I_0,$$

so $I_D$ rises with $I_B$. That leaves two cases:

- For $I_{ch}<\beta I_0$ the voltage falls after turn-on, from $V_{t1}$ towards $V_h$. This is snapback, and $V_{BD}=V_{t1}$.
- For $I_{ch}>\beta I_0$ the voltage rises after turn-on, from $V_{t1}$ towards $V_h$. There is no snapback, and $V_{BD}=V_h$.

**Lecturer:** So your rule of taking the larger voltage survives:

$$V_{BD}=\max(V_{t1},V_h),\qquad V_h=BV(1+\beta)^{-1/n}.$$

Before turn-on $I_D=MI_{ch}$, so there too the voltage rises with current, up to $V_{t1}$. No higher voltage is hidden on that part of the curve.

## The size of the error

**Student:** Then I can correct the table.

| $V_G$ (V) | $V_{BD}$ (V), **wrong** | $V_{BD}$ (V), mended | Too low by (V) |
|---|---|---|---|
| 1 | 11.9 | 11.9 | 0 |
| 2 | 10.9 | 10.9 | 0 |
| 3 | 9.53 | 10.4 | 0.828 |
| 4 | 8.43 | 10.4 | 1.93 |
| 5 | 8.02 | 10.4 | 2.34 |

The holding voltage itself was too low by 2.34 V, or 22.5 % of the mended value. The first two rows do not change at all, because there turn-on sets the breakdown voltage.

**Lecturer:** Their breakdown voltages do not change. What about their snapback?

**Student:** At $V_G=$ 1 V the voltage drops from 11.9 V towards 10.4 V. That is a fall of 1.56 V. I had a fall of 3.90 V.

**Lecturer:** And where does the curve become flat?

**Student:** Where $V_{t1}=V_h$, which means $I_{ch}=\beta I_0$. Solving the channel law for the gate voltage,

$$V_G=V_T+\sqrt{\frac{2L\,\beta I_0}{kW}},$$

which is 2.37 V. My wrong condition put the corner at $I_{ch}=\beta I_0/(1-\beta)$. That channel current is too large by a factor of 5.00, and it moved the corner to 4.44 V.

**Lecturer:** So what did you claim about the gate voltages between the two corners?

**Student:** That the device snaps back there. The mended balance says that its voltage rises after turn-on. At $V_G=$ 4 V, for example, I had a fall from 8.43 V to 8.02 V. Instead the voltage climbs from 8.43 V towards 10.4 V.

**Lecturer:** You even had the wrong sign for the slope.

**Student:** One last defence. My holding voltage was too low, so at least it is a lower bound on the mended one.

**Lecturer:** Within this model, is it too low for every gain between 0 and 1?

**Student:** I compare $(V_h/BV)^n$ in the two versions. Mine is $1-\beta$ and the mended one is $1/(1+\beta)$. Their ratio is

$$(1-\beta)(1+\beta)=1-\beta^2<1.$$

So yes, it is too low throughout that range.

**Lecturer:** As a lower bound on the holding voltage it therefore holds for $0<\beta<1$. As a prediction of snapback it fails between the two corners, and for $\beta>1$ it gives no voltage at all. The condition $\alpha M=1$ gives a holding voltage between zero and $BV$ for every positive $\beta$.